# One Response Solve for the MP2 Gradient: The Z-Vector Interchange: test program

```python
"""Z-vector interchange for the closed-shell MP2 gradient.

Result under test: the orbital-response part of dE/dx, L.kappa_x with
A kappa_x = -B_x (one solve per nuclear coordinate x), equals -z.B_x with
A z = L (one solve in all).
A: one quarter of the RHF orbital Hessian (second derivatives of the energy);
B_x: derivative of the occupied-virtual Fock block at fixed kappa; L: derivative of the MP2 Hylleraas functional with respect to
occupied-virtual rotations; z: Z-vector. Atomic units inside the program.
Example: distorted Mg2O2 ring, all-electron MP2/6-31G.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf, mp

BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
SYMBOLS = ["Mg", "Mg", "O", "O"]
LABELS = ["Mg1", "Mg2", "O1", "O2"]
GEOM_ANG = np.array([[1.30, 0.05, 0.00], [-1.25, 0.00, 0.10],
                     [0.05, 1.40, 0.00], [0.00, -1.35, 0.05]])
coords0 = GEOM_ANG / BOHR_ANG


def run_scf(coords, dm=None):
    atoms = [(s, tuple(c)) for s, c in zip(SYMBOLS, coords)]
    molecule = gto.M(atom=atoms, unit="Bohr", basis="6-31g", verbose=0)
    field = scf.RHF(molecule)
    field.conv_tol = 1e-11
    field.conv_tol_grad = 1e-8
    field.max_cycle = 100
    field.kernel(dm0=dm)
    assert field.converged
    return molecule, field


def transform(g, c1, c2, c3, c4):
    """Contract the four indices of g in turn with the rows of c1..c4."""
    for c in (c1, c2, c3, c4):
        g = np.tensordot(g, c, axes=(0, 0))
    return g


def five_point(function, step):
    """First derivative at zero by the five-point central formula."""
    return (8 * (function(step) - function(-step))
            - (function(2 * step) - function(-2 * step))) / (12 * step)


# ---------- reference state ----------
mol, mf = run_scf(coords0)
C, eps = mf.mo_coeff, mf.mo_energy
nao, nocc = mol.nao, mol.nelectron // 2
nvir = nao - nocc
o, v = slice(0, nocc), slice(nocc, nao)
Co, Cv = C[:, o], C[:, v]
gap = eps[v][:, None] - eps[o][None, :]
P = 2 * Co @ Co.T
hcore = mf.get_hcore()
eri = mol.intor("int2e").reshape((nao,) * 4)
coulomb_exchange = (2 * eri - eri.transpose(0, 2, 1, 3)).reshape(nao**2, nao**2)


def G_ao(density):
    return (coulomb_exchange @ density.ravel()).reshape(nao, nao)


def G_mo(M):
    return C.T @ G_ao(C @ M @ C.T) @ C


# ---------- MP2 amplitudes, stored as t[i,a,j,b], and unrelaxed density ----------
g_mo = transform(eri, C, C, C, C)
ovov = g_mo[o, v, o, v]
e_ia = gap.T
t = -ovov / (e_ia[:, :, None, None] + e_ia[None, None, :, :])
tt = 2 * t - t.transpose(0, 3, 2, 1)
e_corr = np.sum(tt * ovov)
D = np.zeros((nao, nao))
D[v, v] = 2 * np.einsum("iajc,ibjc->ab", tt, t, optimize=True)
D[o, o] = -2 * np.einsum("iakb,jakb->ij", tt, t, optimize=True)
e_corr_library = mp.MP2(mf).kernel()[0]
assert abs(e_corr - e_corr_library) < 1e-7

# ---------- orbital derivative of the Hylleraas functional ----------
W_pair = np.zeros((nao, nao))
W_pair[:, o] = 4 * np.einsum("rajb,iajb->ri", g_mo[:, v, o, v], tt, optimize=True)
W_pair[:, v] = 4 * np.einsum("irjb,iajb->ra", g_mo[o, :, o, v], tt, optimize=True)


def fock_derivative(M):
    """Orbital derivative of sum_pq M_pq f_pq for symmetric M."""
    W = 2 * eps[:, None] * M
    W[:, o] += 2 * G_mo(M)[:, o]
    return W


W_J = fock_derivative(D) + W_pair
L = W_J[v, o] - W_J[o, v].T

rng = np.random.default_rng(7)
rotation = rng.normal(size=(nvir, nocc))
rotation /= np.linalg.norm(rotation)


def hylleraas_rotated(s):
    K = np.zeros((nao, nao))
    K[v, o] = s * rotation
    K[o, v] = -s * rotation.T
    Cr = C @ expm(K)
    cro, crv = Cr[:, o], Cr[:, v]
    fock = hcore + 0.5 * G_ao(2 * cro @ cro.T)
    pair = transform(eri, cro, crv, cro, crv)
    return 2 * np.sum(tt * pair) + np.sum(D * (Cr.T @ fock @ Cr))


L_numeric = five_point(hylleraas_rotated, 1e-3)
L_formula = np.sum(L * rotation)
assert abs(L_numeric - L_formula) < 1e-6

# ---------- iterative response solver with a count of Hessian products ----------
counter = {"products": 0}


def hessian_product(x):
    counter["products"] += 1
    M = np.zeros((nao, nao))
    M[v, o] = x
    M[o, v] = x.T
    return gap * x + G_mo(M)[v, o]


def solve_response(rhs):
    """Conjugate gradients preconditioned by orbital-energy differences."""
    x = np.zeros_like(rhs)
    r = rhs.copy()
    y = r / gap
    d = y.copy()
    ry = np.sum(r * y)
    for _ in range(200):
        Ad = hessian_product(d)
        alpha = ry / np.sum(d * Ad)
        x += alpha * d
        r -= alpha * Ad
        if np.linalg.norm(r) < 1e-10 * np.linalg.norm(rhs):
            return x
        y = r / gap
        ry_new = np.sum(r * y)
        d = y + (ry_new / ry) * d
        ry = ry_new
    raise AssertionError("response solver did not converge")


z = solve_response(L)
products_z = counter["products"]

# Dense Hessian from explicit MO integrals checks the product and the solver.
A = (4 * g_mo[v, o, v, o]
     - g_mo[v, v, o, o].transpose(0, 2, 1, 3)
     - g_mo[v, o, o, v].transpose(0, 2, 3, 1))
A = A.reshape(nvir * nocc, nvir * nocc) + np.diag(gap.ravel())
lowest = np.linalg.eigvalsh(A)[0]
assert lowest > 0
z_dense = np.linalg.solve(A, L.ravel()).reshape(nvir, nocc)
assert np.max(abs(z - z_dense)) < 1e-7

# ---------- gradient from relaxed densities: no coordinate-wise response ----------
M = D.copy()
M[v, o] = -z / 2
M[o, v] = -z.T / 2
W = fock_derivative(M) + W_pair
W[o, o] += 4 * np.diag(eps[o])
asymmetry_relaxed = np.max(abs(W - W.T))
asymmetry_unrelaxed = np.max(abs(L))
assert asymmetry_relaxed < 1e-6 < asymmetry_unrelaxed

M_ao = C @ M @ C.T
W_ao = C @ W @ C.T
product = np.multiply.outer(0.5 * P + M_ao, P)
Gamma = product - 0.5 * product.transpose(0, 2, 1, 3)
Gamma = Gamma + 2 * transform(tt, Co.T, Cv.T, Co.T, Cv.T)
for order in ((1, 0, 2, 3), (0, 1, 3, 2), (2, 3, 0, 1)):
    Gamma = 0.5 * (Gamma + Gamma.transpose(order))
ip1 = mol.intor("int2e_ip1", comp=3).reshape(3, nao, nao, nao, nao)
two_electron = -4 * np.einsum("xmk,mk->xm", ip1.reshape(3, nao, -1),
                              Gamma.reshape(nao, -1))
del product, Gamma

gradient_tools = mf.nuc_grad_method()
hcore_derivative = gradient_tools.hcore_generator(mol)
nuclear = gradient_tools.grad_nuc()
overlap_ip = -mol.intor("int1e_ipovlp", comp=3)
ao_ranges = [tuple(row[2:4]) for row in mol.aoslice_by_atom()]


def overlap_derivative(atom):
    p0, p1 = ao_ranges[atom]
    s = np.zeros((3, nao, nao))
    s[:, p0:p1] = overlap_ip[:, p0:p1]
    return s + s.transpose(0, 2, 1)


grad_z = np.zeros((4, 3))
for atom, (p0, p1) in enumerate(ao_ranges):
    hx, sx = hcore_derivative(atom), overlap_derivative(atom)
    grad_z[atom] = (np.einsum("xmn,mn->x", hx, P + M_ao)
                    - 0.5 * np.einsum("xmn,mn->x", sx, W_ao)
                    + two_electron[:, p0:p1].sum(axis=1) + nuclear[atom])

# ---------- direct road: one response solve for every coordinate ----------
counter["products"] = 0
grad_direct = np.zeros((4, 3))
response = np.zeros((4, 3))
interchanged = np.zeros((4, 3))
B_all = np.zeros((4, 3, nvir, nocc))
density_response = None
solves_direct = 0
for atom, (p0, p1) in enumerate(ao_ranges):
    h_atom, s_atom = hcore_derivative(atom), overlap_derivative(atom)
    for axis in range(3):
        gx = np.zeros((nao,) * 4)
        gx[p0:p1] = -ip1[axis, p0:p1]
        gx = gx + gx.transpose(1, 0, 2, 3)
        gx = gx + gx.transpose(2, 3, 0, 1)
        fx_ao = (h_atom[axis] + np.einsum("mnls,ls->mn", gx, P)
                 - 0.5 * np.einsum("mlns,ls->mn", gx, P))
        hx, fx, sx = (C.T @ q @ C for q in (h_atom[axis], fx_ao, s_atom[axis]))
        S_occ = np.zeros((nao, nao))
        S_occ[o, o] = sx[o, o]
        B = fx[v, o] - sx[v, o] * eps[o] - G_mo(S_occ)[v, o]
        kappa = solve_response(-B)
        solves_direct += 1
        U = np.zeros((nao, nao))
        U[o, o], U[v, v], U[o, v] = -sx[o, o] / 2, -sx[v, v] / 2, -sx[o, v]
        hf_part = (np.trace(hx[o, o] + fx[o, o])
                   - 2 * np.sum(eps[o] * np.diag(sx)[o]) + nuclear[atom, axis])
        mp2_part = (np.sum(D * fx) + np.sum(U * W_J)
                    + 2 * np.sum(tt * transform(gx, Co, Cv, Co, Cv)))
        response[atom, axis] = np.sum(L * kappa)
        interchanged[atom, axis] = -np.sum(z * B)
        grad_direct[atom, axis] = hf_part + mp2_part + response[atom, axis]
        B_all[atom, axis] = B
        if (atom, axis) == (2, 0):
            U[v, o] = kappa
            half = 2 * C @ U[:, o] @ Co.T
            density_response = half + half.T
products_direct = counter["products"]

difference_response = np.max(abs(response - interchanged))
difference_gradient = np.max(abs(grad_direct - grad_z))
assert difference_response < 1e-7
assert difference_gradient < 1e-6
translation_B = np.max(abs(B_all.sum(axis=0)))
translation_gradient = np.max(abs(grad_z.sum(axis=0)))
assert translation_B < 1e-6 and translation_gradient < 1e-6
singular = np.linalg.svd(B_all.reshape(12, -1), compute_uv=False)
rank_B = int(np.sum(singular > 1e-6 * singular[0]))

# ---------- finite differences of complete SCF and MP2 calculations ----------
# SCF residuals near 1e-8 divided by the step set the tolerances below.
direction_o = np.zeros((4, 3))
direction_o[2, 0] = 1.0
direction_r = rng.normal(size=(4, 3))
direction_r /= np.linalg.norm(direction_r)


def energy_and_density(direction, s):
    _, field = run_scf(coords0 + s * direction, P)
    correlation = mp.MP2(field).kernel()[0]
    return np.append(field.make_rdm1().ravel(), field.e_tot + correlation)


fd_o = five_point(lambda s: energy_and_density(direction_o, s), 0.01)
fd_r = five_point(lambda s: energy_and_density(direction_r, s), 0.01)
analytic_o = np.sum(grad_z * direction_o)
analytic_r = np.sum(grad_z * direction_r)
assert abs(fd_o[-1] - analytic_o) < 3e-6
assert abs(fd_r[-1] - analytic_r) < 3e-6
density_error = np.max(abs(fd_o[:-1].reshape(nao, nao) - density_response))
assert density_error < 1e-5
no_response = grad_z - response
omission_o = np.sum(no_response * direction_o) - fd_o[-1]
omission_r = np.sum(no_response * direction_r) - fd_r[-1]
assert max(abs(omission_o), abs(omission_r)) > 1e-4

# ---------- printed results ----------
print("Mg2O2, all-electron MP2/6-31G; coordinates in angstrom:")
for label, xyz in zip(LABELS, GEOM_ANG):
    print(f"  {label:4s} {xyz[0]:6.2f} {xyz[1]:6.2f} {xyz[2]:6.2f}")
print(f"basis functions n, occupied, virtual: {nao}, {nocc}, {nvir}")
print(f"unknowns in one response system: {nvir * nocc}")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
print(f"MP2 correlation energy: {e_corr:.6f} hartree")
print(f"lowest eigenvalue of A: {lowest:.4f} hartree")
print(f"norm of L: {np.linalg.norm(L):.5f} hartree")
print(f"norm of z: {np.linalg.norm(z):.5f} (dimensionless)")
print(f"L along test rotation, formula: {L_formula:.8f} hartree")
print(f"L along test rotation, finite difference: {L_numeric:.8f} hartree")
print("coordinate: gradient, L.kappa, -z.B (all hartree/bohr)")
for atom, label in enumerate(LABELS):
    for axis in range(3):
        print(f"  {label:4s}{'xyz'[axis]} {grad_z[atom, axis]:11.6f}"
              f" {response[atom, axis]:11.6f} {interchanged[atom, axis]:11.6f}")
print(f"max |L.kappa + z.B|: {difference_response:.1e} hartree/bohr")
print(f"max gradient difference, two roads: {difference_gradient:.1e} hartree/bohr")
print(f"O1 x gradient, Z-vector: {analytic_o:.7f} hartree/bohr")
print(f"O1 x gradient, finite difference: {fd_o[-1]:.7f} hartree/bohr")
print(f"O1 x gradient, converted: {analytic_o * HARTREE_EV / BOHR_ANG:.4f} eV/angstrom")
print(f"O1 x error if response omitted: {omission_o:.6f} hartree/bohr")
print(f"random direction, Z-vector: {analytic_r:.7f} hartree/bohr")
print(f"random direction, finite difference: {fd_r[-1]:.7f} hartree/bohr")
print(f"random direction, error without response: {omission_r:.6f} hartree/bohr")
print(f"max error of O1 x SCF density response: {density_error:.1e} 1/bohr")
print(f"max asymmetry of W without z: {asymmetry_unrelaxed:.5f} hartree")
print(f"max asymmetry of W with z: {asymmetry_relaxed:.1e} hartree")
print(f"independent right-hand sides B among 12: {rank_B}")
print(f"response solves, direct road: {solves_direct}; Z-vector road: 1")
print(f"Hessian products, direct road: {products_direct}")
print(f"Hessian products, Z-vector road: {products_z}")
print(f"ratio of Hessian products: {products_direct / products_z:.2f}")
print(f"multiplications per dense product, n^4: {nao**4:.3e}")
print(f"multiplications, direct road: {products_direct * nao**4:.3e}")
print(f"multiplications, Z-vector road: {products_z * nao**4:.3e}")
print("all good")
```

Running it gives:

```
Mg2O2, all-electron MP2/6-31G; coordinates in angstrom:
  Mg1    1.30   0.05   0.00
  Mg2   -1.25   0.00   0.10
  O1     0.05   1.40   0.00
  O2     0.00  -1.35   0.05
basis functions n, occupied, virtual: 44, 20, 24
unknowns in one response system: 480
RHF energy: -548.864716 hartree
MP2 correlation energy: -0.323385 hartree
lowest eigenvalue of A: 0.1120 hartree
norm of L: 0.29824 hartree
norm of z: 0.53730 (dimensionless)
L along test rotation, formula: 0.00841280 hartree
L along test rotation, finite difference: 0.00841280 hartree
coordinate: gradient, L.kappa, -z.B (all hartree/bohr)
  Mg1 x   -0.004327   -0.006033   -0.006033
  Mg1 y    0.013956    0.000408    0.000408
  Mg1 z    0.000752   -0.000292   -0.000292
  Mg2 x    0.003889    0.005979    0.005979
  Mg2 y   -0.014051   -0.000418   -0.000418
  Mg2 z    0.000931   -0.000744   -0.000744
  O1  x    0.012694    0.000221    0.000221
  O1  y   -0.032073   -0.010977   -0.010977
  O1  z   -0.000766    0.000702    0.000702
  O2  x   -0.012257   -0.000167   -0.000167
  O2  y    0.032168    0.010988    0.010988
  O2  z   -0.000917    0.000334    0.000334
max |L.kappa + z.B|: 5.6e-13 hartree/bohr
max gradient difference, two roads: 8.8e-13 hartree/bohr
O1 x gradient, Z-vector: 0.0126943 hartree/bohr
O1 x gradient, finite difference: 0.0126943 hartree/bohr
O1 x gradient, converted: 0.6528 eV/angstrom
O1 x error if response omitted: -0.000221 hartree/bohr
random direction, Z-vector: 0.0008216 hartree/bohr
random direction, finite difference: 0.0008216 hartree/bohr
random direction, error without response: -0.004907 hartree/bohr
max error of O1 x SCF density response: 8.0e-07 1/bohr
max asymmetry of W without z: 0.11620 hartree
max asymmetry of W with z: 8.0e-12 hartree
independent right-hand sides B among 12: 9
response solves, direct road: 12; Z-vector road: 1
Hessian products, direct road: 236
Hessian products, Z-vector road: 18
ratio of Hessian products: 13.11
multiplications per dense product, n^4: 3.748e+06
multiplications, direct road: 8.846e+08
multiplications, Z-vector road: 6.747e+07
all good
```
